# Why Convex Semilocal Functionals Delocalize Polarons: A Two-Site Lattice Model: verification in Python

```python
"""
Result under test: one carrier on two equivalent sites, coupled to a classical
lattice, is localized by an approximate functional only if K < 2*(lam - t).
The true carrier (K = 0) is localized if lam > t, so a convex functional with
K > 2*(lam - t) > 0 spuriously delocalizes it.

Symbols (Hartree atomic units):
  n1, n2   site occupations, n1 + n2 = 1      t    hopping
  x1, x2   site displacements                 k    spring constant
  g        carrier-lattice coupling           lam  g^2/(2k), relaxation energy
  kappa    site curvature: spurious energy -(kappa/2) n (1-n) on each site
  V        spurious intersite self-repulsion V n1 n2
  K        kappa - V, net curvature
The origin of the convexity is tested on a free Ti ion, Ti(4+) plus a fraction
of one 3d_xy electron, with PBE and with Hartree-Fock.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq, minimize, minimize_scalar
from pyscf import dft, gto, lib, scf

lib.num_threads(1)
HARTREE_EV = physical_constants["Hartree energy in eV"][0]

# ---------- free titanium ion with a fractional 3d_xy electron ----------
mol = gto.M(atom="Ti 0 0 0", basis="def2-tzvp", charge=4, spin=0, verbose=0)
labels = mol.ao_labels()
dxy = np.array([i for i, lab in enumerate(labels) if "dxy" in lab])
rest = np.array([i for i, lab in enumerate(labels) if "dxy" not in lab])
assert len(dxy) >= 2
CORE_PAIRS = 9   # 1s 2s 2p 3s 3p


def block_eig(fock, overlap, *args, **kwargs):
    """Diagonalize the d_xy block and the remaining block separately."""
    energies, coefficients = [], []
    for f in fock:
        e = np.zeros(len(labels))
        c = np.zeros((len(labels), len(labels)))
        start = 0
        for block in (dxy, rest):
            sel = np.ix_(block, block)
            vals, vecs = np.linalg.eigh(overlap[sel])
            orth = vecs / np.sqrt(vals)
            e_b, u = np.linalg.eigh(orth.T @ f[sel] @ orth)
            stop = start + len(block)
            e[start:stop] = e_b
            c[block, start:stop] = orth @ u
            start = stop
        energies.append(e)
        coefficients.append(c)
    return np.array(energies), np.array(coefficients)


def occupations(n):
    occ = np.zeros((2, len(labels)))
    occ[:, len(dxy):len(dxy) + CORE_PAIRS] = 1.0
    occ[0, 0] = n
    return occ


def solve_ion(xc, n, dm0):
    mf = dft.UKS(mol)
    mf.xc = xc
    mf.chkfile = None
    mf.conv_tol = 1e-9
    mf.max_cycle = 100
    mf.eig = block_eig
    mf.get_occ = lambda mo_energy=None, mo_coeff=None: occupations(n)
    mf.kernel(dm0)
    assert mf.converged
    return mf


def density(mf, n):
    occ = occupations(n)
    return np.array([(c * o) @ c.T for c, o in zip(mf.mo_coeff, occ)])


def frozen_deviation(mf):
    """Midpoint energy minus chord, with the orbitals of mf kept fixed."""
    e = []
    for n in (0.0, 0.5, 1.0):
        dm = density(mf, n)
        veff = mf.get_veff(mol, dm)
        e.append(mf.energy_tot(dm, mf.get_hcore(), veff))
    return e[1] - 0.5 * (e[0] + e[2])


guess = scf.hf.init_guess_by_minao(mol)
guess = np.array([guess / 2, guess / 2])
ion = {}
for xc, fractions in (("pbe", (0.0, 0.25, 0.45, 0.5, 0.55, 0.75, 1.0)),
                      ("hf", (0.0, 0.5, 1.0))):
    dm = guess
    for n in fractions:
        ion[xc, n] = solve_ion(xc, n, dm)
        dm = density(ion[xc, n], n)


def deviation(xc, n):
    e0, e1 = ion[xc, 0.0].e_tot, ion[xc, 1.0].e_tot
    return ion[xc, n].e_tot - (1 - n) * e0 - n * e1


dev_pbe = {n: deviation("pbe", n) for n in (0.25, 0.5, 0.75)}
dev_hf = deviation("hf", 0.5)
frozen_pbe = frozen_deviation(ion["pbe", 0.5])
frozen_hf = frozen_deviation(ion["hf", 0.5])
level = {n: ion["pbe", n].mo_energy[0][0] for n in (0.45, 0.5, 0.55)}
slope = (ion["pbe", 0.55].e_tot - ion["pbe", 0.45].e_tot) / 0.1
curvature_mid = (level[0.55] - level[0.45]) / 0.1

assert all(d < -1e-3 for d in dev_pbe.values())  # PBE below its chord
assert curvature_mid > 0
assert frozen_pbe < -1e-3                         # also without relaxation
assert abs(frozen_hf) < 1e-7                      # HF self-terms cancel
assert dev_hf > -1e-7                             # relaxed HF is concave
assert abs(slope - level[0.5]) < 1e-3             # finite-difference error

# ---------- two-site model, energy written from its definition ----------
g, k, t = 0.12, 0.24, 0.010
kappa, V = 0.070, 0.020
lam = g**2 / (2 * k)
K = kappa - V


def total_energy(angle, x1, x2, hop, kap, rep):
    c = np.array([np.cos(angle), np.sin(angle)])
    n, x = c**2, np.array([x1, x2])
    spurious = -0.5 * kap * np.sum(n * (1 - n)) + rep * n[0] * n[1]
    lattice = np.sum(0.5 * k * x**2 - g * x * n)
    return -2 * hop * c[0] * c[1] + spurious + lattice


def full_minimum(hop, kap, rep):
    res = minimize(lambda p: total_energy(*p, hop, kap, rep), [0.2, 0.45, 0.05],
                   method="Nelder-Mead",
                   options=dict(xatol=1e-7, fatol=1e-14, maxiter=5000,
                                maxfev=10000))
    n1 = np.cos(res.x[0])**2
    return max(n1, 1 - n1), res.fun


def formula_minimum(hop, net):
    stiff = 2 * lam - net
    if stiff > 2 * hop:
        s = 2 * hop / stiff
        return 0.5 * (1 + np.sqrt(1 - s**2)), -lam - hop**2 / stiff
    return 0.5, -lam / 2 - net / 4 - hop


def electron_angle(x1, x2, hop, kap, rep):
    """Self-consistent electron state on a fixed lattice."""
    n1 = 0.5
    for _ in range(500):
        n2 = 1 - n1
        v1 = -g * x1 - 0.5 * kap * (1 - 2 * n1) + rep * n2
        v2 = -g * x2 - 0.5 * kap * (1 - 2 * n2) + rep * n1
        vec = np.linalg.eigh(np.array([[v1, -hop], [-hop, v2]]))[1][:, 0]
        change = vec[0]**2 - n1
        n1 += 0.3 * change
        if abs(change) < 1e-14:
            break
    assert abs(change) < 1e-10
    return np.arctan2(np.sqrt(1 - n1), np.sqrt(n1))


def lattice_stiffness(net):
    """Second derivative of the energy in X = x1 - x2 at X = 0."""
    h, centre, e = 0.002, g / (2 * k), []
    for X in (-h, 0.0, h):
        x1, x2 = centre + X / 2, centre - X / 2
        a = electron_angle(x1, x2, t, net + V, V)
        e.append(total_energy(a, x1, x2, t, net + V, V))
    return (e[0] - 2 * e[1] + e[2]) / h**2


# scan of the net curvature, including values on both sides of the threshold
scan = []
for net in (0.0, 0.02, 0.03, 0.035, 0.045, 0.05):
    n_num, e_num = full_minimum(t, net + V, V)
    n_for, e_for = formula_minimum(t, net)
    assert abs(n_num - n_for) < 1e-4 and abs(e_num - e_for) < 1e-9
    e_shared = total_energy(np.pi / 4, g / (2 * k), g / (2 * k), t, net + V, V)
    stiff = 2 * lam - net
    if stiff > 2 * t:
        gap = (stiff - 2 * t)**2 / (4 * stiff)
        assert abs(e_shared - e_num - gap) < 1e-9
    scan.append((net, n_num, e_num, e_shared - e_num))

# true carrier: lowest eigenvalue plus elastic energy along X


def true_surface(X):
    x1, x2 = g / (2 * k) + X / 2, g / (2 * k) - X / 2
    h = np.array([[-g * x1, -t], [-t, -g * x2]])
    return np.linalg.eigvalsh(h)[0] + 0.5 * k * (x1**2 + x2**2)


well = minimize_scalar(true_surface, bounds=(0.05, 0.8), method="bounded",
                       options=dict(xatol=1e-9))
n_true, e_true = formula_minimum(t, 0.0)
assert abs(well.fun - e_true) < 1e-10
assert abs(well.x - g * (2 * n_true - 1) / k) < 1e-5
barrier = true_surface(0.0) - well.fun
assert abs(barrier - (lam - t)**2 / (2 * lam)) < 1e-10

# lattice stiffness and the threshold found from its numerical zero
stiffness = {}
for net in (0.0, K):
    stiffness[net] = lattice_stiffness(net)
    expected = 0.5 * k * (1 - 2 * lam / (net + 2 * t))
    assert abs(stiffness[net] - expected) < 2e-4
K_threshold = brentq(lattice_stiffness, 0.01, 0.08, xtol=1e-8)
assert abs(K_threshold - 2 * (lam - t)) < 1e-5

# energy preference evaluated on the unchanged true polaron
x_true = (g / (2 * k) + well.x / 2, g / (2 * k) - well.x / 2)
true_angle = electron_angle(*x_true, t, 0.0, 0.0)


def frozen_preference(net):
    shared = total_energy(np.pi / 4, g / (2 * k), g / (2 * k), t, net + V, V)
    return shared - total_energy(true_angle, *x_true, t, net + V, V)


pref_true, pref_convex = frozen_preference(0.0), frozen_preference(K)
pref_formula = ((lam - t)**2 / (2 * lam)
                - K * (lam**2 - t**2) / (4 * lam**2))
assert abs(pref_convex - pref_formula) < 1e-8
assert pref_true > 0 > pref_convex
K_reversal = brentq(frozen_preference, 0.0, 0.06)
assert abs(K_reversal - 2 * lam * (lam - t) / (lam + t)) < 1e-6

# relaxation with the convex functional, started from the true polaron
x = np.array(x_true)
path_n = [np.cos(true_angle)**2]
path_e = [total_energy(true_angle, *x, t, kappa, V)]
for _ in range(200):
    a = electron_angle(*x, t, kappa, V)
    path_e.append(total_energy(a, *x, t, kappa, V))
    path_n.append(np.cos(a)**2)
    x = g * np.array([np.cos(a)**2, np.sin(a)**2]) / k
    path_e.append(total_energy(a, *x, t, kappa, V))
assert np.all(np.diff(path_e) < 1e-13)
assert abs(path_n[-1] - 0.5) < 1e-6

# opposite error: concave functional, carrier that is truly delocalized
t_wide, K_concave = 0.040, -0.030
n_wide_true, _ = full_minimum(t_wide, 0.0, 0.0)
n_wide, e_wide = full_minimum(t_wide, K_concave + V, V)
n_for, e_for = formula_minimum(t_wide, K_concave)
assert abs(n_wide_true - 0.5) < 1e-4
assert abs(n_wide - n_for) < 1e-4 and abs(e_wide - e_for) < 1e-9
assert n_wide > 0.6

# ---------- output ----------
print("Ti ion, def2-TZVP: E(n) minus chord, n = added 3d_xy electron")
for n, d in dev_pbe.items():
    print(f"  PBE relaxed, n = {n:.2f}: {d:.5f} Ha")
print(f"  HF relaxed, n = 0.50: {dev_hf:.6f} Ha")
print(f"  PBE frozen orbitals, n = 0.50: {frozen_pbe:.5f} Ha")
print(f"  HF frozen orbitals, n = 0.50, magnitude: {abs(frozen_hf):.1e} Ha")
print(f"  PBE curvature from chord, -8*deviation(0.5): {-8*dev_pbe[0.5]:.4f} Ha")
print(f"  PBE curvature from level slope at n = 0.5: {curvature_mid:.4f} Ha")
print(f"  PBE dE/dn at 0.5, finite difference: {slope:.5f} Ha")
print(f"  PBE 3d_xy level at n = 0.5: {level[0.5]:.5f} Ha")
print("Two-site model, inputs")
print(f"  coupling g = {g:.3f} Ha/bohr, spring k = {k:.3f} Ha/bohr^2")
print(f"  hopping t = {t:.3f} Ha, relaxation energy lam = {lam:.3f} Ha")
print(f"  kappa = {kappa:.3f} Ha, V = {V:.3f} Ha, net K = {K:.3f} Ha")
print("Scan: K (Ha), larger occupation, minimum energy (Ha), E_shared - E_min (Ha)")
for net, n1, e, gap in scan:
    print(f"  {net:.3f}  {n1:.4f}  {e:.6f}  {abs(gap):.6f}")
print(f"True polaron: n1 = {path_n[0]:.4f}, x1 - x2 = {well.x:.4f} bohr")
print(f"True barrier at the symmetric lattice: {barrier:.6f} Ha")
print(f"Stiffness in x1 - x2, K = 0: {stiffness[0.0]:.4f} Ha/bohr^2")
print(f"Stiffness in x1 - x2, K = {K:.3f} Ha: {stiffness[K]:.4f} Ha/bohr^2")
print(f"Threshold K from zero stiffness: {K_threshold:.5f} Ha")
print(f"K at which the frozen preference reverses: {K_reversal:.5f} Ha")
print("E_shared - E(true polaron state), positive favours the polaron")
print(f"  K = 0: {pref_true:.6f} Ha = {pref_true*HARTREE_EV:.3f} eV")
print(f"  K = {K:.3f} Ha: {pref_convex:.6f} Ha = {pref_convex*HARTREE_EV:.3f} eV")
print("Convex functional started from the true polaron: n1 after electron steps")
for step in (1, 2, 5, 10, 20, 200):
    print(f"  step {step:3d}: {path_n[step]:.4f}")
print(f"Opposite error: t = {t_wide:.3f} Ha, K = {K_concave:.3f} Ha")
print(f"  larger occupation, true: {n_wide_true:.4f}, concave: {n_wide:.4f}")
print("no test failed")
```

Printed output:

```
Ti ion, def2-TZVP: E(n) minus chord, n = added 3d_xy electron
  PBE relaxed, n = 0.25: -0.05870 Ha
  PBE relaxed, n = 0.50: -0.07778 Ha
  PBE relaxed, n = 0.75: -0.05791 Ha
  HF relaxed, n = 0.50: 0.008962 Ha
  PBE frozen orbitals, n = 0.50: -0.08923 Ha
  HF frozen orbitals, n = 0.50, magnitude: 2.3e-13 Ha
  PBE curvature from chord, -8*deviation(0.5): 0.6222 Ha
  PBE curvature from level slope at n = 0.5: 0.6233 Ha
  PBE dE/dn at 0.5, finite difference: -1.61391 Ha
  PBE 3d_xy level at n = 0.5: -1.61389 Ha
Two-site model, inputs
  coupling g = 0.120 Ha/bohr, spring k = 0.240 Ha/bohr^2
  hopping t = 0.010 Ha, relaxation energy lam = 0.030 Ha
  kappa = 0.070 Ha, V = 0.020 Ha, net K = 0.050 Ha
Scan: K (Ha), larger occupation, minimum energy (Ha), E_shared - E_min (Ha)
  0.000  0.9714  -0.031667  0.006667
  0.020  0.9330  -0.032500  0.002500
  0.030  0.8727  -0.033333  0.000833
  0.035  0.8000  -0.034000  0.000250
  0.045  0.5000  -0.036250  0.000000
  0.050  0.5000  -0.037500  0.000000
True polaron: n1 = 0.9714, x1 - x2 = 0.4714 bohr
True barrier at the symmetric lattice: 0.006667 Ha
Stiffness in x1 - x2, K = 0: -0.2400 Ha/bohr^2
Stiffness in x1 - x2, K = 0.050 Ha: 0.0171 Ha/bohr^2
Threshold K from zero stiffness: 0.04000 Ha
K at which the frozen preference reverses: 0.03000 Ha
E_shared - E(true polaron state), positive favours the polaron
  K = 0: 0.006667 Ha = 0.181 eV
  K = 0.050 Ha: -0.004444 Ha = -0.121 eV
Convex functional started from the true polaron: n1 after electron steps
  step   1: 0.8592
  step   2: 0.7892
  step   5: 0.6679
  step  10: 0.5750
  step  20: 0.5159
  step 200: 0.5000
Opposite error: t = 0.040 Ha, K = -0.030 Ha
  larger occupation, true: 0.5000, concave: 0.7291
no test failed
```
